**Instability of a centrosymmetric structure with two coupled levels**

Two levels at \(+D\) and \(-D\) are coupled by \(FQ\), where \(Q\) is an odd distortion with bare elastic energy \(KQ^2/2\). With one electron in the lower level, the curvature at \(Q=0\) is \(K-F^2/D\), so the symmetric structure is unstable if and only if \(F^2>KD\). The program asserts the parity rule on numerically computed states, and it compares finite-difference curvatures of diagonalized energies with the formula for one to four electrons on both sides of threshold. It also asserts the position and depth of the minima, the quartic rise in the marginal case, and the adiabatic lower and upper bounds on the full vibronic ground energy. For \(D=1.5\) eV, \(K=28\) eV/Å\(^2\) and \(F=7\) eV/Å, the output shows a displacement of 0.129 Å and a well depth of 17.9 meV. It also shows zero-point motion spread over both wells in a single cell, where the second level already lies above the barrier top, and a thermal energy at 300 K above the well depth, so the static instability alone does not establish a frozen distortion.

## Numerical verification

```python
"""Two levels at +D and -D, coupled by F*Q through an odd distortion Q.
Result under test: with bare elastic energy K*Q**2/2 and ONE electron in the
lower level, the curvature at Q=0 is K - F**2/D, so the centrosymmetric
structure is unstable exactly when F**2 > K*D.
D: half the gap (eV); F: coupling (eV/A); K: bare stiffness (eV/A^2);
Q: displacement (A). Energies are found by diagonalizing the 2x2 matrix.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar


def levels(Q, D, F):
    return np.linalg.eigvalsh(np.array([[D, F * Q], [F * Q, -D]]))


def energy(Q, D, F, K, electrons=1):
    """Elastic energy plus the lowest spin-orbitals filled in order."""
    spin_orbitals = np.repeat(levels(Q, D, F), 2)
    return 0.5 * K * Q**2 + spin_orbitals[:electrons].sum()


def second_difference(function, step=1e-4):
    return (function(step) - 2 * function(0.0) + function(-step)) / step**2


def find_minimum(function, upper):
    found = minimize_scalar(function, bounds=(0.0, upper), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, function(0.0) - found.fun


def kinetic(grid, coefficient):
    """Matrix of -coefficient*d^2/dx^2 in a sinc basis on a uniform grid."""
    spacing = grid[1] - grid[0]
    index = np.arange(len(grid))
    gap = index[:, None] - index[None, :]
    safe = np.where(gap == 0, 1, gap)
    matrix = np.where(gap == 0, np.pi**2 / 3, 2.0 * (-1.0)**gap / safe**2)
    return coefficient * matrix / spacing**2


# Parity: an odd perturbation between computed states of an even potential.
x = np.linspace(-5, 5, 101)
states = np.linalg.eigh(kinetic(x, 0.5) + np.diag(x**4))[1][:, :3]
odd_elements = states.T @ ((x * np.exp(-x**2))[:, None] * states)
assert np.max(np.abs(np.diag(odd_elements))) < 1e-9
assert abs(odd_elements[0, 2]) < 1e-9
assert abs(odd_elements[0, 1]) > 0.1

# Curvature, electron count and global minimum on both sides of threshold.
effective_number = {1: 1, 2: 2, 3: 1, 4: 0}
for D, K in [(0.6, 1.3), (1.0, 0.8), (1.7, 2.1)]:
    for ratio in [0.5, 0.9, 1.1, 1.8]:            # ratio = F^2/(K D)
        F = np.sqrt(ratio * K * D)
        for n, nu in effective_number.items():
            curve = second_difference(lambda q: energy(q, D, F, K, n))
            assert abs(curve - (K - nu * F**2 / D)) < 1e-5
        excited = second_difference(
            lambda q: 0.5 * K * q**2 + levels(q, D, F)[1])
        assert abs(excited - (K + F**2 / D)) < 1e-5
        scan = [energy(q, D, F, K) for q in np.linspace(0.02, 6, 300)]
        centre = energy(0.0, D, F, K)
        if ratio < 1:
            assert min(scan) > centre
        else:
            assert min(scan) < centre
            q_min, depth = find_minimum(lambda q: energy(q, D, F, K), 2 * F / K)
            assert abs(q_min - np.sqrt(F**2 / K**2 - D**2 / F**2)) < 1e-5
            assert abs(depth - (F**2 - K * D)**2 / (2 * K * F**2)) < 1e-9

# Marginal case F^2 = K D: the centre is still a minimum, of quartic form.
D, K = 1.3, 0.9
F = np.sqrt(K * D)
rise = energy(0.05, D, F, K) - energy(0.0, D, F, K)
assert abs(rise / (F**4 * 0.05**4 / (8 * D**3)) - 1) < 0.01

# Worked example: round parameters in the regime of a titanate perovskite.
D, K, F = 1.5, 28.0, 7.0
F_weak = 6.0


def surface(q):
    return energy(q, D, F, K)


F_critical = np.sqrt(K * D)
curvature = second_difference(surface)
curvature_weak = second_difference(lambda q: energy(q, D, F_weak, K))
assert abs(curvature - (K - F**2 / D)) < 1e-4
Q0, depth = find_minimum(surface, 1.0)
elastic_cost = 0.5 * K * Q0**2
electronic_gain = levels(0.0, D, F)[0] - levels(Q0, D, F)[0]
vectors = np.linalg.eigh(np.array([[D, F * Q0], [F * Q0, -D]]))[1]
upper_weight = vectors[0, 0]**2
well_curvature = second_difference(lambda q: surface(Q0 + q))
assert abs(well_curvature - K * (1 - (K * D / F**2)**2)) < 1e-4

# Polarization from rough effective charge and cell edge.
charge_number, cell_edge = 7.0, 4.0
polarization = (charge_number * const.e * Q0 * 1e-10
                / (cell_edge * 1e-10)**3 * 100)

# A spin pair, first with the same F, then with F reduced by sqrt(2).
Q_pair, depth_pair = find_minimum(lambda q: energy(q, D, F, K, 2), 1.0)
F_pair = F / np.sqrt(2)
Q_scaled, depth_scaled = find_minimum(
    lambda q: energy(q, D, F_pair, K, 2), 1.0)
curvature_scaled = second_difference(lambda q: energy(q, D, F_pair, K, 2))
assert abs(curvature_scaled - curvature) < 1e-4

# Bare repulsion that stiffens over a rough range.
repulsion_range = 0.3
Q_hard, depth_hard = find_minimum(
    lambda q: K * repulsion_range**2 * (np.cosh(q / repulsion_range) - 1)
    + levels(q, D, F)[0], 1.0)

# Quantum motion: titanium against the three oxygens of one cell.
mass_ti, mass_o = 47.87, 16.00
mass = mass_ti * 3 * mass_o / (mass_ti + 3 * mass_o)
kinetic_coefficient = (const.hbar**2 / (2 * mass * const.atomic_mass)
                       / const.e * 1e20)          # eV A^2
grid = np.linspace(-0.6, 0.6, 161)
potential = np.array([surface(q) for q in grid])
T = kinetic(grid, kinetic_coefficient)
bare_quantum = np.sqrt(2 * kinetic_coefficient * K)   # hbar*omega, eV
harmonic = np.linalg.eigvalsh(T + np.diag(0.5 * K * grid**2))
assert abs(harmonic[0] - 0.5 * bare_quantum) < 1e-8

one_cell = np.linalg.eigvalsh(T + np.diag(potential))
ground_above_bottom = one_cell[0] - surface(Q0)
ground_from_barrier = one_cell[0] - surface(0.0)
splitting_one = one_cell[1] - one_cell[0]
# N cells moving rigidly: energy per cell has kinetic coefficient / N^2.
cells = 4
group = np.linalg.eigvalsh(T / cells**2 + np.diag(potential))
group_from_barrier = group[0] - surface(0.0)
splitting_group = cells * (group[1] - group[0])
fine_grid = np.linspace(-0.6, 0.6, 221)
fine = np.linalg.eigvalsh(
    kinetic(fine_grid, kinetic_coefficient / cells**2)
    + np.diag([surface(q) for q in fine_grid]))
assert np.max(np.abs(fine[:2] - group[:2])) < 1e-9

# Full two-level vibrational problem and its adiabatic bounds.
identity = np.eye(len(grid))
full = (np.kron(np.eye(2), T + np.diag(0.5 * K * grid**2))
        + np.kron(np.diag([D, -D]), identity)
        + np.kron(np.array([[0, 1], [1, 0]]), np.diag(F * grid)))
full_ground = np.linalg.eigvalsh(full)[0]
angle_slope = 0.5 * F * D / (D**2 + F**2 * grid**2)
upper_bound = np.linalg.eigvalsh(
    T + np.diag(potential + kinetic_coefficient * angle_slope**2))[0]
assert one_cell[0] - 1e-8 <= full_ground <= upper_bound + 1e-7
nonadiabatic_shift = full_ground - one_cell[0]

temperature = 300.0
thermal = const.k * temperature / const.e
centre_to_well = np.exp(-depth / thermal)

print(f"Half gap D: {D:.2f} eV")
print(f"Bare stiffness K: {K:.1f} eV/A^2")
print(f"Coupling F: {F:.2f} eV/A")
print(f"F squared: {F**2:.1f} eV^2/A^2")
print(f"K times D: {K * D:.1f} eV^2/A^2")
print(f"Threshold coupling: {F_critical:.3f} eV/A")
print(f"Softening F^2/D: {F**2 / D:.2f} eV/A^2")
print(f"Curvature at centre: {curvature:.2f} eV/A^2")
print(f"Weaker coupling for contrast: {F_weak:.2f} eV/A")
print(f"Curvature with weaker coupling: {curvature_weak:.2f} eV/A^2")
print(f"Level half-splitting s at minimum: {-levels(Q0, D, F)[0]:.3f} eV")
print(f"Displacement Q0: {Q0:.4f} A = {Q0 / 10:.5f} nm")
print(f"Elastic cost at Q0: {elastic_cost * 1e3:.1f} meV")
print(f"Electronic gain at Q0: {electronic_gain * 1e3:.1f} meV")
print(f"Well depth: {depth * 1e3:.2f} meV = "
      f"{depth * const.e * const.N_A / 1e3:.2f} kJ/mol")
print(f"Upper-level weight at Q0: {upper_weight:.4f} (no unit)")
print(f"Curvature in the well: {well_curvature:.2f} eV/A^2")
for q in [0.05, 0.10, 0.20]:
    print(f"E(Q)-E(0) at Q={q:.2f} A: {(surface(q) - surface(0)) * 1e3:.2f} meV")
print(f"Rough effective charge: {charge_number:.1f} e")
print(f"Rough cell edge: {cell_edge:.1f} A")
print(f"Polarization: {polarization:.1f} uC/cm2")
print(f"Pair, same F, displacement: {Q_pair:.3f} A")
print(f"Pair, same F, depth: {depth_pair * 1e3:.0f} meV")
print(f"Pair, reduced F: {F_pair:.3f} eV/A")
print(f"Pair, reduced F, displacement: {Q_scaled:.4f} A")
print(f"Pair, reduced F, depth: {depth_scaled * 1e3:.2f} meV")
print(f"Rough repulsion range: {repulsion_range:.2f} A")
print(f"Displacement with hard repulsion: {Q_hard:.4f} A")
print(f"Depth with hard repulsion: {depth_hard * 1e3:.2f} meV")
print(f"Titanium mass: {mass_ti:.2f} u; oxygen mass: {mass_o:.2f} u")
print(f"Reduced mass: {mass:.2f} u")
print(f"Bare vibrational quantum: {bare_quantum * 1e3:.1f} meV")
print(f"One cell, ground level above well bottom: "
      f"{ground_above_bottom * 1e3:.2f} meV")
print(f"One cell, ground level minus barrier top: "
      f"{ground_from_barrier * 1e3:.2f} meV")
print(f"One cell, lowest splitting: {splitting_one * 1e3:.2f} meV")
print(f"Cells moving rigidly together: {cells} (count)")
print(f"Group, ground level minus barrier, per cell: "
      f"{group_from_barrier * 1e3:.2f} meV")
print(f"Group, total lowest splitting: {splitting_group * 1e3:.5f} meV")
print(f"Non-adiabatic ground-level shift: {nonadiabatic_shift * 1e3:.3f} meV")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal * 1e3:.2f} meV")
print(f"Classical density ratio, centre to well: "
      f"{centre_to_well:.3f} (no unit)")
print("OK")
```

It prints:

```
Half gap D: 1.50 eV
Bare stiffness K: 28.0 eV/A^2
Coupling F: 7.00 eV/A
F squared: 49.0 eV^2/A^2
K times D: 42.0 eV^2/A^2
Threshold coupling: 6.481 eV/A
Softening F^2/D: 32.67 eV/A^2
Curvature at centre: -4.67 eV/A^2
Weaker coupling for contrast: 6.00 eV/A
Curvature with weaker coupling: 4.00 eV/A^2
Level half-splitting s at minimum: 1.750 eV
Displacement Q0: 0.1288 A = 0.01288 nm
Elastic cost at Q0: 232.1 meV
Electronic gain at Q0: 250.0 meV
Well depth: 17.86 meV = 1.72 kJ/mol
Upper-level weight at Q0: 0.0714 (no unit)
Curvature in the well: 7.43 eV/A^2
E(Q)-E(0) at Q=0.05 A: -5.29 meV
E(Q)-E(0) at Q=0.10 A: -15.29 meV
E(Q)-E(0) at Q=0.20 A: 8.17 meV
Rough effective charge: 7.0 e
Rough cell edge: 4.0 A
Polarization: 22.6 uC/cm2
Pair, same F, displacement: 0.452 A
Pair, same F, depth: 1143 meV
Pair, reduced F: 4.950 eV/A
Pair, reduced F, displacement: 0.1821 A
Pair, reduced F, depth: 35.71 meV
Rough repulsion range: 0.30 A
Displacement with hard repulsion: 0.1164 A
Depth with hard repulsion: 14.94 meV
Titanium mass: 47.87 u; oxygen mass: 16.00 u
Reduced mass: 23.97 u
Bare vibrational quantum: 69.9 meV
One cell, ground level above well bottom: 12.37 meV
One cell, ground level minus barrier top: -5.49 meV
One cell, lowest splitting: 6.93 meV
Cells moving rigidly together: 4 (count)
Group, ground level minus barrier, per cell: -13.51 meV
Group, total lowest splitting: 0.01507 meV
Non-adiabatic ground-level shift: 0.338 meV
Temperature of use: 300 K
Thermal energy kT: 25.85 meV
Classical density ratio, centre to well: 0.501 (no unit)
OK
```
